**High–low capacitance extraction tested on a known trap distribution**

The program tests the result that removing the series oxide capacitance, X = C·C_ox/(C_ox − C), from the quasi-static and high-frequency curves gives the thermally averaged interface-state density (X_LF − X_HF)/q. Here C is a measured capacitance per area, C_ox that of the oxide, and q the elementary charge. Synthetic curves come from charge balance, a numerical majority-carrier response and a complex trap admittance; the extractor sees only the curves, C_ox, the temperature, the intrinsic density and the permittivity of silicon. Assertions cover the recovered band bending, doping and averaged density, the thermal kernel, the trap admittance, the loss term, the false density from minority carriers, and the sensitivities to capacitance errors. Between −0.20 and +0.10 eV from the intrinsic level, the recovered density follows the thermal average within 0.3 % and the true density within about 11 %; on these noise-free curves, a curvature correction reduces the latter error to 1.8 %, but it strongly amplifies random reading errors. The error relative to the average first exceeds 5 % at −0.295 eV and +0.183 eV. In this model, which has no series resistance, raising the frequency from 1 to 10 MHz moves the upper limit to 0.240 eV.

## Check in Python

```python
"""High-low capacitance extraction of interface-state density.
Result under test: after removal of the series oxide capacitance Cox,
  X = C*Cox/(Cox-C),  (X_LF - X_HF)/q = thermal average of D_it(E).
C_LF: quasi-static capacitance; C_HF: high-frequency capacitance.
psi: band bending (V), positive in accumulation of n-type silicon.
E: Fermi energy at the surface from the intrinsic level (eV).
D: trap density (1/(cm2 eV)); capacitances in F/cm2; lengths in cm.
Synthetic curves come from charge balance and linear response; the
extractor sees only V, C_LF, C_HF, Cox, temperature, n_i, permittivity.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.interpolate import CubicSpline

q = sc.e
T = 300.0
vt = sc.k * T / q
eps0 = sc.epsilon_0 * 1e-2
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0
t_ox, N, ni, gap = 10e-7, 1e16, 1e10, 1.12
sigma, v_th, freq = 1e-15, 1e7, 1e6
Cox = eps_ox / t_ox
phi_b = vt * np.log(N / ni)
L_D = np.sqrt(eps_s * vt / (q * N))
minority_ratio = (ni / N) ** 2
half_step = 0.005

psi = np.linspace(-0.94, 0.23, 2401)
u = psi / vt
EF = psi + phi_b
E_trap = np.linspace(-gap / 2, gap / 2, 1121)
weight = np.full(E_trap.size, E_trap[1] - E_trap[0])
weight[[0, -1]] *= 0.5
occ = 1 / (1 + np.exp((E_trap[None, :] - EF[:, None]) / vt))
kernel = occ * (1 - occ) / vt


def field_squared(x, b):
    """Squared dimensionless field from the first integral of Poisson."""
    return np.expm1(x) - x + b * (np.expm1(-x) + x)


def majority_response(b):
    """Linear response, minority carriers frozen in place; unit eps_s/L_D."""
    out = np.empty_like(u)
    start = 1e-4
    for sign in (-1, 1):
        part = u * sign > 0
        size = np.maximum(np.abs(u[part]), start)

        def rhs(log_s, y):
            s = np.exp(log_s)
            x = sign * s
            return -(y**2 - np.exp(x)) * s / np.sqrt(2 * field_squared(x, b))

        sol = solve_ivp(rhs, (np.log(start), np.log(size.max())),
                        [1 + sign * start / 3], method="DOP853",
                        dense_output=True, rtol=1e-9, atol=1e-11)
        assert sol.success
        out[part] = sol.sol(np.log(size))[0]
    return out


F = np.sqrt(field_squared(u, minority_ratio))
Qs = -np.sign(u) * np.sqrt(2) * eps_s * vt / L_D * F
Cs_hf = eps_s / L_D * majority_response(minority_ratio)


def trap_response(D, frequency):
    """Complex trap capacitance for capture and emission of electrons."""
    omega_tau = 2 * np.pi * frequency / (sigma * v_th * N * np.exp(u))
    return q * (kernel / (1 + 1j * omega_tau[:, None] * occ)) @ (weight * D)


def simulate(D, frequency):
    """Synthetic capacitor: callable C_LF(V), C_HF(V) and hidden truth."""
    Qit = -q * (occ @ (weight * D)) + q * np.sum(weight * D * (E_trap < 0))
    Cit = q * kernel @ (weight * D)
    VG = psi - (Qs + Qit) / Cox
    assert np.all(np.diff(VG) > 0)
    bend = CubicSpline(VG, psi)
    inner = Cs_hf + trap_response(D, frequency)
    high = CubicSpline(VG, np.real(inner * Cox / (inner + Cox)))

    def low(V):
        d_psi = bend(V + half_step) - bend(V - half_step)
        return Cox * (1 - d_psi / (2 * half_step))

    return dict(low=low, high=high, bend=bend, Qit=Qit, Cit=Cit, inner=inner)


def remove_oxide(C, C_oxide):
    return C * C_oxide / (C_oxide - C)


def extract(V, CL, CH, C_oxide):
    """Recover energy scale, doping and D from the two measured curves."""
    keep = CH < 0.85 * C_oxide
    V, CL, CH = V[keep], CL[keep], CH[keep]
    XL, XH = remove_oxide(CL, C_oxide), remove_oxide(CH, C_oxide)
    bending = cumulative_trapezoid(1 - CL / C_oxide, V, initial=0)
    y = 1 / XH**2
    fit = (y > 0.4 * y.max()) & (y < 0.7 * y.max())
    slope, intercept = np.polyfit(bending[fit], y[fit], 1)
    doping = -2 / (q * eps_s * slope)
    bending = bending + intercept / slope - vt
    energy = bending + vt * np.log(doping / ni)
    D = (XL - XH) / q
    return dict(V=V, CL=CL, CH=CH, XL=XL, XH=XH, psi=bending, E=energy,
                D=D, N=doping, curve=CubicSpline(energy, D))


D0, E0, hump, center, width = 1e11, 0.15, 1e11, -0.05, 0.06


def D_true(E):
    return (D0 * np.cosh(E / E0)
            + hump * np.exp(-(E - center)**2 / (2 * width**2)))


V = np.linspace(-1.8, 1.8, 361)
dev = simulate(D_true(E_trap), freq)
CL, CH = dev["low"](V), dev["high"](V)
res = extract(V, CL, CH, Cox)
averaged = CubicSpline(EF, dev["Cit"] / q)

# Majority response without minority carriers against the static formula.
closed = np.abs(np.expm1(u)) / np.sqrt(2 * field_squared(u, 0.0))
assert np.max(np.abs(majority_response(0.0) / closed - 1)) < 1e-4

# Trap capacitance against the derivative of trap charge.
numeric = -np.gradient(dev["Qit"], psi)
assert np.max(np.abs(numeric / dev["Cit"] - 1)[5:-5]) < 2e-3

# Quasi-static charge difference against the series circuit.
Cs_static = -np.gradient(Qs, psi)
row = int(np.argmin(np.abs(res["E"])))
psi_row = float(dev["bend"](res["V"][row]))
cs_row = np.interp(psi_row, psi, Cs_static)
cit_row = np.interp(psi_row, psi, dev["Cit"])
cd_row = cs_row + cit_row
assert abs(res["CL"][row] / (cd_row * Cox / (cd_row + Cox)) - 1) < 1e-3

# Thermal averaging of a hyperbolic cosine.
k_test = int(np.argmin(np.abs(EF - 0.10)))
x = np.pi * vt / E0
smear_factor = x / np.sin(x)
cosh_avg = kernel[k_test] @ (weight * np.cosh(E_trap / E0))
assert abs(cosh_avg / np.cosh(EF[k_test] / E0) / smear_factor - 1) < 1e-4

# Uniform traps: energy integral against the logarithmic admittance law.
k_hi = int(np.argmin(np.abs(EF - 0.20)))
wt_hi = 2 * np.pi * freq / (sigma * v_th * N * np.exp(u[k_hi]))
flat = trap_response(np.full(E_trap.size, D0), freq)[k_hi] / (q * D0)
law = np.log(1 + 1j * wt_hi) / (1j * wt_hi)
assert abs(flat / law - 1) < 1e-3

# Oxide removal from the capacitance alone when the traps are lossy.
A, B = dev["inner"][k_hi].real, -dev["inner"][k_hi].imag
C_meas = np.real(1 / (1 / dev["inner"][k_hi] + 1 / Cox))
assert abs(remove_oxide(C_meas, Cox) / (A + B**2 / (A + Cox)) - 1) < 1e-10

# Recovery of bending, doping and averaged density inside the window.
window = np.linspace(-0.20, 0.10, 61)
inside = (res["E"] > -0.20) & (res["E"] < 0.10)
psi_error = np.max(np.abs(res["psi"] - dev["bend"](res["V"]))[inside])
assert psi_error < 0.003 and abs(res["N"] / N - 1) < 0.02
avg_error = np.max(np.abs(res["curve"](window) / averaged(window) - 1))
assert avg_error < 0.02


def corrected(E):
    return res["curve"](E) - np.pi**2 / 6 * vt**2 * res["curve"](E, 2)


raw_error = np.max(np.abs(res["curve"](window) / D_true(window) - 1))
cor_error = np.max(np.abs(corrected(window) / D_true(window) - 1))
assert cor_error < 0.5 * raw_error

# A capacitor without traps must give almost none in the window.
null = simulate(np.zeros(E_trap.size), freq)
res0 = extract(V, null["low"](V), null["high"](V), Cox)
false_max = np.max(np.abs(res0["curve"](window)))
assert false_max < 2e9
E_low = -0.26
u_low = (E_low - phi_b) / vt
F_low = np.sqrt(field_squared(u_low, minority_ratio))
false_law = (eps_s / (L_D * q) * minority_ratio * np.expm1(-u_low)
             / (np.sqrt(2) * F_low))
false_low = float(res0["curve"](E_low))
assert abs(false_low / false_law - 1) < 0.10


def edges(result):
    """Nearest energies on each side where the averaged error exceeds 5%."""
    e = np.arange(-0.34, 0.34, 0.0025)
    bad = np.abs(result["curve"](e) / averaged(e) - 1) > 0.05
    return e[bad & (e < 0)].max(), e[bad & (e > 0)].min()


edge_low, edge_high = edges(res)
fast = simulate(D_true(E_trap), 10 * freq)
res_fast = extract(V, fast["low"](V), fast["high"](V), Cox)
edge_fast = edges(res_fast)[1]
assert 0.04 < edge_fast - edge_high < 0.08
loss_hi = 1 - float(res["curve"](EF[k_hi]) / averaged(EF[k_hi]))
loss_uniform = np.arctan(wt_hi) / wt_hi
assert loss_hi > loss_uniform

# Underestimate if the oxide is not removed.
cl, ch = res["CL"][row], res["CH"][row]
naive = (cl - ch) / q
reduction = Cox**2 / ((Cox + cd_row) * (Cox + cs_row))
assert abs(naive / (cit_row / q * reduction) - 1) < 0.02

# Sensitivities by repeated oxide removal and by the linear formulas.
xl, xh = res["XL"][row], res["XH"][row]
gain_shift = (remove_oxide(1.01 * cl, Cox) - xl) / q
gain_law = (1 + xl / Cox)**2 * 0.01 * cl / q
assert abs(gain_shift / gain_law - 1) < 0.03
ox_shift = (remove_oxide(cl, 1.01 * Cox) - remove_oxide(ch, 1.01 * Cox)
            - xl + xh) / q
ox_law = -(xl**2 - xh**2) / Cox**2 * 0.01 * Cox / q
assert abs(ox_shift / ox_law - 1) < 0.03

# Sizes of effects outside the ideal extraction.
C_acc = CL[-1]
res_acc = extract(V, CL, CH, C_acc)
acc_change = float(res_acc["curve"](0.0) / res["curve"](0.0) - 1)
spread = 0.03
nodes, probs = np.sqrt(3) * spread * np.array([-1, 0, 1]), (1/6, 2/3, 1/6)
CL_p = sum(p * dev["low"](V + s) for p, s in zip(probs, nodes))
CH_p = sum(p * dev["high"](V + s) for p, s in zip(probs, nodes))
res_p = extract(V, CL_p, CH_p, Cox)
patch_change = np.max(np.abs(res_p["curve"](window)
                             / res["curve"](window) - 1))
Nc, barrier, m_ox = 3e19, 3.1, 0.5
ns_acc = N * np.exp(float(dev["bend"](V[-1])) / vt)
ns_win = ni * np.exp(0.10 / vt)
drop = V - dev["bend"](V)
field_max = np.max(np.abs(drop)) / t_ox / 1e6
field_win = np.max(np.abs(res["V"] - res["psi"])[inside]) / t_ox / 1e6
depth = np.linspace(0, 1, 1001)
local = barrier - np.max(np.abs(drop)) * depth
assert local.min() > 0
kappa = np.sqrt(2 * m_ox * sc.m_e * q * local) / sc.hbar
log_T = -2 * np.mean(kappa) * t_ox * 1e-2 / np.log(10)

print(f"Temperature {T:.0f} K; kT {vt*1e3:.3f} meV")
print(f"Oxide thickness {t_ox*1e7:.1f} nm; Cox {Cox*1e9:.2f} nF/cm2")
print(f"Relative permittivity: Si {eps_s/eps0:.1f}, SiO2 {eps_ox/eps0:.1f}")
print(f"Donors {N:.2e} cm^-3; n_i {ni:.2e} cm^-3 (rough)")
print(f"phi_B {phi_b:.4f} V; Debye length {L_D*1e7:.2f} nm")
print(f"Gap {gap:.2f} eV; capture cross-section {sigma:.1e} cm2 (rough)")
print(f"Thermal speed {v_th:.1e} cm/s (rough); frequency {freq/1e6:.1f} MHz")
print(f"Trap background {D0:.2e} /(cm2 eV), scale E0 {E0:.3f} eV")
print(f"Hump {hump:.2e} /(cm2 eV), center {center:.3f}, width {width:.3f} eV")
print(f"Sweep {V[0]:.2f} to {V[-1]:.2f} V, step {(V[1]-V[0])*1e3:.1f} mV")
print(f"Quasi-static half-step {half_step*1e3:.1f} mV")
print("Data row nearest midgap:")
print(f"  V {res['V'][row]:.3f} V; E {res['E'][row]:.4f} eV")
print(f"  psi recovered {res['psi'][row]:.4f}, true {psi_row:.4f} V")
print(f"  C_LF {cl*1e9:.3f}, C_HF {ch*1e9:.3f} nF/cm2")
print(f"  X_LF {xl*1e9:.3f}, X_HF {xh*1e9:.3f} nF/cm2")
print(f"  C_it {(xl-xh)*1e9:.3f} nF/cm2; D {res['D'][row]:.4e} /(cm2 eV)")
print(f"  D without oxide removal {naive:.4e} /(cm2 eV)")
print(f"  predicted reduction factor {reduction:.4f}")
print(f"Recovered doping {res['N']:.4e} cm^-3")
print(f"Largest psi error in window {psi_error*1e3:.3f} mV")
print("E(eV): D true, averaged, recovered, corrected (1e11/(cm2 eV))")
for e in (-0.20, -0.10, -0.05, 0.0, 0.05, 0.10):
    vals = [float(g(e)) / 1e11 for g in
            (D_true, averaged, res["curve"], corrected)]
    print(f"  {e:+.2f}: " + ", ".join(f"{z:.4f}" for z in vals))
print("Test window -0.20 to +0.10 eV, largest relative errors:")
print(f"  recovered vs averaged {avg_error*100:.2f} %")
print(f"  recovered vs true {raw_error*100:.2f} %")
print(f"  corrected vs true {cor_error*100:.2f} %")
print(f"Thermal factor for cosh background {smear_factor:.4f}")
print(f"5% error limits: {edge_low:.4f} and {edge_high:.4f} eV")
print(f"Upper limit at 10 MHz {edge_fast:.4f} eV")
print(f"At E {EF[k_hi]:.3f} eV: omega*tau {wt_hi:.2f}")
print(f"  loss {loss_hi*100:.2f} %; uniform law {loss_uniform*100:.2f} %")
print(f"No traps: largest false D in window {false_max:.2e} /(cm2 eV)")
print(f"No traps, E {E_low:.2f} eV: false D {false_low:.3e} /(cm2 eV)")
print(f"  minority-carrier formula {false_law:.3e} /(cm2 eV)")
print(f"D shift at fixed V for +1% C_LF {gain_shift:.3e} /(cm2 eV)")
print(f"D shift at fixed V for +1% Cox {ox_shift:.3e} /(cm2 eV)")
print(f"Boltzmann accumulation C/Cox {C_acc/Cox:.4f}; D change {acc_change*100:.2f} %")
print(f"Flat-band spread {spread*1e3:.0f} mV: D change {patch_change*100:.2f} %")
print(f"Energy shift for 30% larger n_i {-vt*np.log(1.3)*1e3:.2f} meV")
print(f"n_s/Nc: window {ns_win/Nc:.2e}, accumulation {ns_acc/Nc:.2f}")
print(f"Oxide field: window {field_win:.3f}, sweep {field_max:.3f} MV/cm")
print(f"Tunnel barrier {barrier:.1f} eV, mass {m_ox:.1f} m_e (rough)")
print(f"log10 tunnel transmission at largest field {log_T:.1f}")
print(f"Upper bound on trap time, Fermi level at midgap {1e3/(sigma*v_th*ni):.1f} ms")
print("PASS")
```

Output:

```
Temperature 300 K; kT 25.852 meV
Oxide thickness 10.0 nm; Cox 345.31 nF/cm2
Relative permittivity: Si 11.7, SiO2 3.9
Donors 1.00e+16 cm^-3; n_i 1.00e+10 cm^-3 (rough)
phi_B 0.3572 V; Debye length 40.88 nm
Gap 1.12 eV; capture cross-section 1.0e-15 cm2 (rough)
Thermal speed 1.0e+07 cm/s (rough); frequency 1.0 MHz
Trap background 1.00e+11 /(cm2 eV), scale E0 0.150 eV
Hump 1.00e+11 /(cm2 eV), center -0.050, width 0.060 eV
Sweep -1.80 to 1.80 V, step 10.0 mV
Quasi-static half-step 5.0 mV
Data row nearest midgap:
  V -0.450 V; E 0.0029 eV
  psi recovered -0.3543, true -0.3543 V
  C_LF 62.993, C_HF 43.880 nF/cm2
  X_LF 77.049, X_HF 50.268 nF/cm2
  C_it 26.781 nF/cm2; D 1.6715e+11 /(cm2 eV)
  D without oxide removal 1.1929e+11 /(cm2 eV)
  predicted reduction factor 0.7137
Recovered doping 9.9994e+15 cm^-3
Largest psi error in window 0.030 mV
E(eV): D true, averaged, recovered, corrected (1e11/(cm2 eV))
  -0.20: 2.0726, 2.2405, 2.2467, 2.0727
  -0.10: 1.9372, 1.9306, 1.9307, 1.9347
  -0.05: 2.0561, 1.9114, 1.9112, 2.0187
  +0.00: 1.7066, 1.6883, 1.6884, 1.7048
  +0.05: 1.3054, 1.4338, 1.4337, 1.3267
  +0.10: 1.2745, 1.4021, 1.3982, 1.2807
Test window -0.20 to +0.10 eV, largest relative errors:
  recovered vs averaged 0.28 %
  recovered vs true 11.22 %
  corrected vs true 1.82 %
Thermal factor for cosh background 1.0506
5% error limits: -0.2950 and 0.1825 eV
Upper limit at 10 MHz 0.2400 eV
At E 0.200 eV: omega*tau 27.35
  loss 9.51 %; uniform law 5.61 %
No traps: largest false D in window 5.55e+08 /(cm2 eV)
No traps, E -0.26 eV: false D 5.356e+09 /(cm2 eV)
  minority-carrier formula 5.451e+09 /(cm2 eV)
D shift at fixed V for +1% C_LF 5.895e+09 /(cm2 eV)
D shift at fixed V for +1% Cox -6.085e+08 /(cm2 eV)
Boltzmann accumulation C/Cox 0.9663; D change 2.80 %
Flat-band spread 30 mV: D change 2.91 %
Energy shift for 30% larger n_i -6.78 meV
n_s/Nc: window 1.60e-08, accumulation 0.99
Oxide field: window 0.139, sweep 1.593 MV/cm
Tunnel barrier 3.1 eV, mass 0.5 m_e (rough)
log10 tunnel transmission at largest field -47.5
Upper bound on trap time, Fermi level at midgap 10.0 ms
PASS
```
